Growth enhancement in windows between diffusion-fed mask stripes, part 2

Long oxide mask stripes of width m alternate with windows of width w, where a crystal grows. A beam delivers F atoms per unit area and time to both. Mask adatoms (surface atoms not yet in the crystal) have density n, diffusivity D, desorption time τ and diffusion length L = √(Dτ). They form no nuclei, desorbed atoms do not return, and D n″ − n/τ + F = 0. Write a = m/2L and T = tanh a.

For absorbing edges (n = 0), with y measured from the mask centre,

n(y) = Fτ [1 − cosh(y/L)/cosh(m/2L)].   (2)

Each edge delivers J = F L T per unit length. The two together capture a fraction tanh(a)/a of the atoms landing on the mask (checked by a random walk), and the average enhancement is

E0 = (Fw + 2J)/(Fw) = 1 + (2L/w) tanh(m/2L).   (4)

In the window, at distance x from its centre, the adatom density is n_w. Adatoms there have diffusivity D_w, join the crystal after a mean time τ_w and desorb after a mean time τ_d. Define r = τ_w/τ_d, L_w = √(D_w τ_w), Λ = L_w/√(1 + r) and b = w/2Λ. Chemical potential is continuous at the edge; where it is equal, so are the desorption fluxes n/τ and n_w/τ_d.

An unmasked wafer grows at F/(1 + r) atoms per area and time. Relative to this, the local enhancement, whose window average is E, is

g(x) = 1 + LT cosh(x/Λ)/[(1 + r)Λ sinh b + rLT cosh b].   (9)

A finite-volume solution of the mask and window balances agrees.

The example is gallium arsenide grown by molecular beam epitaxy near 900 K, with gallium limiting growth: m = 3000 nm, w = 500 nm, L = 1000 nm, E0 = 4.62 and an unmasked rate of 100 nm/h.

**The average.** The mean of cosh(x/Λ) over the window is (2Λ/w) sinh b. Inserting this in (9) and dividing numerator and denominator by Λ sinh b gives

E = 1 + (2LT/w)/[1 + r + r(LT/Λ) coth b].   (10)

The numerator is the ideal excess E0 − 1. The denominator shows what finite kinetics in the window does to it.

**Limit 1: fast incorporation at fixed L_w.** Let r tend to zero while L_w stays fixed. The denominator tends to 1 and E tends to E0, whatever the value of L_w. The average does not require adatoms to spread across the window, because everything that crosses the edge is incorporated somewhere in it. The finite-volume solution confirms this for r = 10⁻⁷ and L_w = 100, 1000 and 5000 nm. For the stripe pairs (m, w) = (3000, 500), (800, 1500) and (9000, 400) nm, its average agrees with E0 within 3 parts in 10⁵.

The local rate does depend on mobility. For r → 0, equation (9) becomes

g(x) = 1 + LT cosh(x/L_w)/[L_w sinh(w/2L_w)].

If L_w is much smaller than w, the extra growth is concentrated in rims of width about L_w along the edges. If L_w is much larger than w, the cosh is nearly 1 and L_w sinh(w/2L_w) is nearly w/2, so g is nearly E0 everywhere. To next order the edge exceeds the centre by the factor 1 + w²/(8L_w²) in the excess. Full mobility in the window is therefore the condition for a flat layer.

**When an edge absorbs.** The edge is ideal when the extra terms in the denominator of (10) are small. For small r, Λ is close to L_w, and the conditions are

r ≪ 1 and r(L/L_w) T coth(w/2L_w) ≪ 1.   (11)

If L_w is much smaller than w, the coth is close to 1 and the second condition becomes L_w ≫ rLT. Some mobility is thus needed after all: adatoms that pile up at the rim raise the density there and hold back the supply. In the example rLT is about 9 nm.

**Limit 2: a fully mobile window at finite r.** For L_w ≫ w, b is small, Λ sinh b tends to w/2 and cosh b tends to 1. Equation (9) then gives the same rate everywhere:

E = 1 + LT/[(1 + r)w/2 + rLT].

Multiply numerator and denominator of the fraction by 2/w and use 2LT/w = E0 − 1:

E = 1 + (E0 − 1)/[1 + r + r(E0 − 1)] = 1 + (E0 − 1)/(1 + rE0).

Over a common denominator the numerator is 1 + rE0 + E0 − 1 = (1 + r)E0, so

E = (1 + r)E0/(1 + rE0).   (12)

The extra supply raises the adatom density in the window, and desorption rises with it. When rE0 is small, E is close to E0. When r is large, E tends to 1: mask and window then have nearly the same chemical potential, and little drives atoms from one to the other.

**Numbers for the window.** Take τ_w = 0.1 s, τ_d = 10 s and L_w = 1000 nm, again as rough values. Then r = 0.01 and rE0 = 0.046. Equation (12) gives

E = 1.01 × 4.621/1.0462 = 4.46.

For the actual L_w, the second quantity in (11) is 0.037, and (10) gives

E = 1 + 3.621/(1.01 + 0.037) = 4.46.

This is 3.5 % below E0. The local enhancement is 4.42 at the centre and 4.53 at the edge, which is 2.5 % above the centre value. For these values the edge is a good absorber and the layer is nearly flat. The result takes τ_w to be constant and equal to its value on the unmasked wafer. That is an assumption: the window density is about 2.7 × 10¹³ cm⁻², some 4 % of the gallium sites, so adatoms there meet very often and the step density can change with the supply. If τ_w in the window were 0.3 or 3 times the assumed value at the same D_w, the enhancement over the same calibration wafer would be 4.60 or 4.10.

**Temperature.** Hopping on the mask requires an energy E_dif and desorption an energy E_des. Hence D varies as exp(−E_dif/k_BT_s) and τ as exp(+E_des/k_BT_s), where T_s is the substrate temperature, and

L ∝ exp[(E_des − E_dif)/(2k_BT_s)].

The factor 2 comes from the square root in L. If desorption costs more than hopping, L falls as the substrate gets hotter. With the rough values E_dif = 0.3 eV and E_des = 1.6 eV, and L = 1000 nm at 900 K, L is 1210 nm at 880 K and 833 nm at 920 K. With m, w and F fixed, E0 is 5.09 and 4.16 respectively. An error of 20 K thus moves E0 by about 10 %, more than the finite window kinetics does. This counts only the change of L. The ratio r also depends on temperature. If it is activated by 2.5 eV, it doubles at 920 K, E then lies 6 % below E0, and the growth rate in the window moves by about 13 % for 20 K in either direction.

**Desorbed atoms that hit a sidewall.** Once the crystal rises above the mask, some atoms leaving the mask strike its side. Let the wall have height h, and let an atom start at distance d from it. With cosine emission, the horizontal components (s_x, s_y) of the unit direction vector are spread uniformly over the unit disc. Take x across the stripes. An atom moving toward the wall hits it if it has risen by less than h on arrival, that is if d s_z/|s_x| < h. Squaring, and using s_z² = 1 − s_x² − s_y², this becomes

s_x²(1 + h²/d²) + s_y² > 1.

These directions lie outside an ellipse with semi-axes d/√(d² + h²) and 1. In the half of the disc that faces the wall, the area outside the ellipse is (π/2)[1 − d/√(d² + h²)]. Dividing by the area π of the whole disc gives the probability

P(d) = ½[1 − d/√(d² + h²)].

Each window has two walls, each facing one mask. If every atom that hits a wall stays there, the window gains

ΔE = (2/w) ∫ (from 0 to m) [n/(Fτ)] P(d) dd,

with n from the absorbing-edge solution. For h = 100 nm this is 0.022, or 0.5 % of E0. Two things keep it small. Near the wall, where P is largest, n is close to zero. Farther away n rises, but P falls as h²/(4d²) once d is much larger than h. The gain grows quickly with the wall. For h = 460 nm, about one hour of growth in the example, it is 0.22, or 4.7 % of E0, and for h = 1000 nm it is 0.56, or 12 %.

**Return through the gas.** The model assumes that other desorbed atoms do not come back. A molecule of diameter d_g sweeps out a cross-section πd_g² in a gas of number density p/(k_BT_g). For molecules of equal mass, the relative velocity of two has twice the variance of one velocity, so the mean relative speed is √2 times the mean speed. The mean free path is therefore

ℓ = k_BT_g/(√2 π d_g² p).

For p = 10⁻⁵ Torr, d_g = 0.5 nm and T_g = 900 K, ℓ is 8.4 m. For a gallium atom among heavier arsenic molecules moving in random directions, the mean relative speed is less than √2 times its own. In a beam directed at the wafer the arsenic moves against the desorbed atom, and the factor is about 1.2 to 1.6 depending on species and source temperature. The path remains of the order of metres. A desorbed atom will most likely reach a chamber wall without a collision. Since ℓ varies as 1/p, it shrinks to about 8 mm at 10⁻² Torr. Once ℓ is no longer large compared with the distance to the nearest surface that holds the atoms, collisions send many of them back to the wafer, and the boundary between lost and captured atoms is no longer set by L alone. This happens long before ℓ reaches the stripe period of 3.5 µm, which takes 24 Torr.

**Meetings on the mask.** The model has no nuclei on the mask, yet the adatoms there are not alone. The beam flux follows from the unmasked growth rate and the four gallium atoms in a cubic cell of edge 0.565 nm:

F = 6.2 × 10¹³ cm⁻² s⁻¹.

With τ = 10⁻⁴ s, the density at the mask centre is Fτ(1 − 1/cosh a) = 3.5 × 10⁹ cm⁻². An area L² at this density holds 35 adatoms. An adatom meets others at a rate of order Dn, so during its life it has of order nDτ = nL² meetings. This is an estimate of size only, but it shows that adatoms meet many times. If each meeting formed a lasting pair, the mask would not stay clean.

A bound on the binding energy follows from equilibrium. Let the mask be a square lattice of sites with spacing 0.3 nm and occupation θ = 3.2 × 10⁻⁶. Each of the four sites next to an adatom is occupied with probability θ exp(E_p/k_BT_s), where E_p is the pair binding energy. The bound fraction is about 4θ exp(E_p/k_BT_s) while it is small. It reaches 1 % at

E_p = k_BT_s ln[0.01/(4θ)] = 0.52 eV.

The linear balance on the mask needs binding weaker than this, if one per cent is the accepted limit. Large islands set a slightly stricter limit. An atom at a kink of an island edge on this lattice has two bonds, so an island is in equilibrium with a dilute gas of occupation of about exp(−2E_p/k_BT_s). At the present θ, islands are therefore stable once E_p exceeds ½k_BT_s ln(1/θ) = 0.49 eV. Both bounds concern flat gallium clusters on this model lattice only. They do not make the mask stable: the desorption flux n/τ at the mask centre is about 14 times n_w/τ_d at the centre of the window, a chemical potential higher by 0.2 eV, and in the window the crystal grows. A gallium arsenide crystallite on the mask would therefore grow too, whatever E_p is. The mask stays clean only while nucleation is slow, which is not treated here, and neither are defects of the oxide.

**Beside the real process.** Selective growth of gallium arsenide by molecular beam epitaxy relies on a hot substrate and a low growth rate to keep the oxide clean, and the example is set in that regime. The lifetimes, energies and diffusion lengths are rough values. The diffusion length in particular depends on temperature and on the state of the oxide, and should be found from stripes of several widths on the mask actually used. Equation (9) gives g ≥ 1 for all parameters, so the model cannot describe windows that grow more slowly than the unmasked wafer; where such stripes are measured, it does not apply. Real windows also develop facets, which this model leaves out. If the crystal spreads sideways over the mask so that w grows from 500 to 550 nm and m shrinks from 3000 to 2950 nm, the excess E0 − 1 from (4) falls by about 10 %. Exchange of adatoms between facets can change the local rate further, and that has not been estimated here. Where the mean free path is not large compared with the distance to the chamber walls, as in most vapour-phase epitaxy, return through the gas breaks the model in a more basic way, and (4) should not be used there without a treatment of gas transport.

For stripes in the beam regime, with a clean mask and condition (11) fulfilled, E0 is a sound first value for the growth time that gives a chosen average thickness. For the layer to have nearly that thickness everywhere, L_w must also exceed w; otherwise the rims grow too thick and the centre stays too thin. In the example the edge rate exceeds the centre rate by 2.5 % at L_w = 2w, by 10 % at L_w = w and by 41 % at L_w = w/2. In this example an error of 20 K in the substrate temperature changes E0 by more than the finite window kinetics, the capture by a 100 nm sidewall or the sideways spreading by 50 nm considered above; a wall near 1000 nm high would matter as much as the temperature. The full set of values is in the numerical output below.

Numbers as computed

```
INPUTS (rough, GaAs beam epitaxy, oxide mask)
temperature                      900 K
mask width m                     3000 nm
window width w                   500 nm
mask diffusion length L          1000 nm
unmasked growth rate             100 nm/h
GaAs lattice constant            0.565 nm
mask desorption time             1.0e-04 s
window incorporation time        0.10 s
window desorption time           10.0 s
window diffusion length          1000 nm
IDEAL RESULT
Ga flux F                        6.160e+13 /(cm2 s)
mask diffusivity D               1.00e-04 cm2/s
m/(2L)                           1.500
tanh(m/2L)                       0.9051
collected strip per edge         905.1 nm
captured fraction, formula       0.6034
captured fraction, random walk   0.5991
random-walk standard error       0.0024
enhancement E0                   4.621
window growth rate               462.1 nm/h
full-collection value 1+m/w      7.000
wide-mask value 1+2L/w           5.000
E0 for m =  250 nm               1.497
E0 for m =  500 nm               1.980
E0 for m = 1000 nm               2.848
E0 for m = 2000 nm               4.046
E0 for m = 6000 nm               4.980
NEGLECTED EFFECTS
r                                0.0100
r*E0                             0.0462
r(L/L_w) T coth(w/2L_w)          0.0370
E, finite r, flat window         4.461
E, finite r and mobility         4.458
change from E0                   -3.51 %
local enhancement, centre        4.422
local enhancement, edge          4.531
hopping / desorption energy      0.3 / 1.6 eV
L at 880 K, 920 K               1210, 833 nm
E0 at 880 K, 920 K              5.091, 4.156
sidewall height                  100 nm
sidewall capture adds to E       0.0222
gas pressure                     1.0e-05 Torr
collision diameter               0.5 nm
mean free path                   8.39 m
pressure for path = m+w          24.0 Torr
mid-mask adatom density          3.54e+09 /cm2
other adatoms in area L^2        35.4
mask site spacing                0.3 nm
pair binding for 1% bound        0.517 eV
bound fraction, explicit sum     0.991 %
```
